# Single-trap statistics and shot noise of stress-induced leakage in a SiON gate dielectric

## Problem

A SiON gate dielectric has been held at constant voltage, and the stress has created neutral traps in it. At a lower sense voltage, electrons now cross the film in two ways: directly from cathode to anode, or in two steps through one trap. The two-step part is the stress-induced leakage current (SILC).

The film is treated as a model system with these data.

| Quantity | Symbol | Value |
|---|---|---|
| Film thickness | $t$ | 3 nm |
| Side of the square gate | $L$ | 1000 nm |
| Tunnelling barrier height (assumed) | $\phi$ | 2.5 eV |
| Tunnelling mass (assumed) | $m^*$ | 0.4 $m_e$ |
| Attempt rate of a trap (assumed) | $G_0$ | 10¹³ s$^{-1}$ |
| Density of participating traps (assumed) | $N_t$ | 10¹⁷ cm$^{-3}$ |
| Prefactor of direct tunnelling (assumed) | $J_0$ | 10⁹ A/cm$^2$ |

**Premises**

- The barrier is rectangular, so tunnelling over a distance $d$ carries the factor $e^{-2\kappa d}$ with one constant $\kappa$.
- A trap holds at most one extra electron. It fills from the cathode and empties to the anode; the reverse steps are blocked by the bias.
- Both steps have the same attempt rate $G_0$.
- Traps are independent of each other and uniformly distributed in depth.
- Direct tunnelling has the current density $J_D=J_0e^{-2\kappa t}$. Its events form a Poisson process independent of the traps.

**Find**

1. the largest current that one trap can carry, and how the current depends on trap depth;
2. the distribution of single-trap currents, and the expected number of traps that carry more than half the maximum;
3. the SILC density and its ratio to direct tunnelling;
4. the Fano factor and the zero-frequency noise of the SILC, and the Fano factor of the total current;
5. the change in the current ratio for a film of 3.5 nm with the same $N_t$, $G_0$, $J_0$ and $\kappa$.

**Conventions.** $q$ is the positive elementary charge, and currents are given as magnitudes. Depth $x$ runs from the cathode ($x=0$) to the anode ($x=t$). Noise densities $S$ are one-sided, so a Poisson current $I$ has $S=2qI$. The Fano factor is $F=S/(2qI)$ at zero frequency.

## Solution

### 1. Current through one trap

The decay constant is

$$\kappa=\frac{\sqrt{2m^*\phi}}{\hbar},$$

which gives $\kappa$ = 5.12 nm$^{-1}$. The product with the thickness is dimensionless: $\kappa t$ = 5.12 nm$^{-1}$ × 3 nm = 15.4.

An empty trap at depth $x$ fills at the rate $G_1$, and a full one empties at the rate $G_2$:

$$G_1=G_0e^{-2\kappa x},\qquad G_2=G_0e^{-2\kappa(t-x)}.$$

Let $f$ be the probability that the trap is full. In the steady state $G_1(1-f)=G_2f$, so $f=G_1/(G_1+G_2)$. The current is

$$I=qG_2f=\frac{qG_1G_2}{G_1+G_2}=\frac{qG_0}{e^{2\kappa x}+e^{2\kappa(t-x)}}.$$

Taking the factor $e^{\kappa t}$ out of the denominator leaves a hyperbolic cosine:

$$I=I_m\,\mathrm{sech}\,u,\qquad u=2\kappa\left(x-\frac t2\right),\qquad I_m=\frac{qG_0}{2}e^{-\kappa t}.$$

The maximum belongs to a trap in the middle of the film, where the two rates are equal. Numerically,

$I_m$ = ½ × 1.60 × 10⁻¹⁹ C × 10¹³ s$^{-1}$ × 2.11 × 10⁻⁷ = 1.69 × 10⁻¹³ A.

A trap at either interface has $|u|=\kappa t$ and carries the smallest current, $I_m\,\mathrm{sech}\,\kappa t$ = 7.16 × 10⁻²⁰ A.

### 2. Distribution of single-trap currents

A trap carries more than $I$ if $|u|<\operatorname{arcosh}(I_m/I)$. Since $u$ is uniform between $-\kappa t$ and $\kappa t$, the fraction of such traps is

$$P(>I)=\frac{\operatorname{arcosh}(I_m/I)}{\kappa t}.$$

The probability density is $p(I)=-dP/dI$:

$$p(I)=\frac{1}{\kappa t\,I\sqrt{1-I^2/I_m^2}},\qquad I_m\,\mathrm{sech}\,\kappa t\le I<I_m.$$

Both halves of the film are included, because $P$ counts positive and negative $u$. The density has the unit A$^{-1}$, as it must.

The expected number of traps under the gate is

$N=N_tL^2t$ = 10¹⁷ cm$^{-3}$ × (1.00 × 10⁻⁴ cm)$^2$ × 3.00 × 10⁻⁷ cm = 300.

For $I=I_m/2$ the fraction is $\operatorname{arcosh}(2)/\kappa t$ = 8.57 %. The expected number of traps above half the maximum is therefore 25.7.

For $I/I_m\to0$ within the allowed range, the square root tends to 1 and $p(I)$ tends to $1/(\kappa tI)$. Each decade of current in that region then holds the same expected number of traps, $N\ln10/\kappa t$ = 44.9.

### 3. SILC density and its ratio to direct tunnelling

A layer of thickness $dx$ contains $N_t\,dx$ traps per unit area. With $dx=du/(2\kappa)$,

$$J_S=N_t\int_0^tI\,dx=\frac{N_tI_m}{2\kappa}\int_{-\kappa t}^{\kappa t}\mathrm{sech}\,u\,du.$$

Substitute $\sinh u=\tan\theta$. Then $\mathrm{sech}\,u=\cos\theta$ and $du=d\theta/\cos\theta$, so the integrand becomes 1:

$$J_S=\frac{N_tI_m\Theta}{\kappa},\qquad \Theta=\arctan(\sinh\kappa t).$$

For $\kappa t\to\infty$, $\Theta$ tends to $\pi/2$. Here $\Theta$ = 1.571, and

$J_S$ = 10¹⁷ cm$^{-3}$ × 1.69 × 10⁻¹³ A × 1.571 / (5.12 × 10⁷ cm$^{-1}$) = 5.19 × 10⁻⁴ A/cm$^2$.

Over the gate area this is an expected current $I_S=J_SL^2$ = 5.19 × 10⁻¹² A.

The same substitution shows which traps matter. Those above $I_m/2$ have $\cos\theta>1/2$, or $|\theta|<\pi/3$. Their share of the SILC is $(\pi/3)/\Theta$ = 66.7 %, although they are 8.57 % of the traps.

Direct tunnelling gives

$J_D$ = 10⁹ A/cm$^2$ × 4.47 × 10⁻¹⁴ = 4.47 × 10⁻⁵ A/cm$^2$.

The ratio follows from the formulas for $J_S$, $I_m$ and $J_D$:

$$\frac{J_S}{J_D}=\frac{qG_0N_t\Theta}{2\kappa J_0}\,e^{\kappa t}.$$

Its value is 11.6, so in this model the SILC exceeds the direct current. In the limit $\Theta\to\pi/2$, with $\kappa$, $G_0$ and $J_0$ fixed, the ratio scales as $N_te^{\kappa t}$.

### 4. Shot noise

**One trap.** After an electron has left for the anode, the trap must first fill and then empty before the next one can leave. The two waiting times are independent and exponentially distributed. One cycle thus has the mean $\mu$ and variance $\sigma^2$

$$\mu=\frac1{G_1}+\frac1{G_2},\qquad \sigma^2=\frac1{G_1^2}+\frac1{G_2^2}.$$

Successive cycles are independent and identically distributed. For such a renewal process with finite variance, the variance of the number of events divided by its mean tends to $\sigma^2/\mu^2$ at long times. This ratio is the zero-frequency Fano factor:

$$F=\frac{G_1^2+G_2^2}{(G_1+G_2)^2}=\frac12+\frac{(G_1-G_2)^2}{2(G_1+G_2)^2}\ge\frac12.$$

Equality requires $G_1=G_2$, which is the trap in mid-film. Inserting the rates gives $G_1/G_2=e^{-2u}$ and

$$F=1-\tfrac12\,\mathrm{sech}^2u.$$

The table follows a trap as it moves from mid-film towards the anode.

| $x-t/2$ (nm) | $G_1/G_2$ | $I/I_m$ | $F$ |
|---|---|---|---|
| 0 | 1 | 1 | 1/2 |
| 0.1 | 0.129 | 0.636 | 0.798 |
| 0.2 | 0.0166 | 0.253 | 0.968 |
| 0.4 | 2.75 × 10⁻⁴ | 0.0332 | 0.999 |

Off centre, one step becomes the bottleneck. The current falls and $F$ approaches the Poisson value 1.

**All traps.** The noise densities of independent traps add. Each trap contributes $2qFI$, so the Fano factor of the SILC is the mean of $F$ weighted by current:

$$\bar F=\frac{\int F\,\mathrm{sech}\,u\,du}{\int\mathrm{sech}\,u\,du}
=1-\frac{1}{4\Theta}\int_{-\Theta}^{\Theta}\cos^2\theta\,d\theta
=\frac34-\frac{\sin2\Theta}{8\Theta}.$$

The integrals over $u$ run from $-\kappa t$ to $\kappa t$. For $\kappa t\to\infty$, $\sin2\Theta$ vanishes and $\bar F\to3/4$. Here $\bar F$ = 0.7500.

The expected noise density of the SILC is

$S=2q\bar FI_S$ = 2 × 1.60 × 10⁻¹⁹ C × 0.7500 × 5.19 × 10⁻¹² A = 1.25 × 10⁻³⁰ A$^2$ s,

where A$^2$ s is the same unit as A$^2$/Hz.

**Total current.** Direct tunnelling adds Poisson noise with $F=1$. Weighting by current again,

$$F_{\mathrm{tot}}=\frac{\bar FJ_S+J_D}{J_S+J_D},$$

which gives 0.770. This lies between the SILC value and 1 because part of the current bypasses the traps.

### 5. A thicker film

With the other parameters fixed, the limit $\Theta\to\pi/2$ gives the change in the ratio from $t$ to $t'$ as $e^{\kappa(t'-t)}$:

exp(5.12 nm$^{-1}$ × 0.500 nm) = 13.0.

The ratio rises from 11.6 to 151. The two current densities themselves fall:

| Film thickness (nm) | $J_S$ (A/cm$^2$) | $J_D$ (A/cm$^2$) | $J_S/J_D$ |
|---|---|---|---|
| 3 | 5.19 × 10⁻⁴ | 4.47 × 10⁻⁵ | 11.6 |
| 3.5 | 4.01 × 10⁻⁵ | 2.66 × 10⁻⁷ | 151 |

The SILC falls as $e^{-\kappa t}$, since its best path is two tunnelling steps of length $t/2$ in sequence. Direct tunnelling falls as $e^{-2\kappa t}$. The thicker film therefore leaks less, but a larger share of its leakage comes from traps.

## Results

| Quantity | Value for the 3 nm model film |
|---|---|
| Maximum current of one trap, $I_m$ | 1.69 × 10⁻¹³ A |
| Expected number of traps above $I_m/2$ | 25.7 of 300 |
| SILC density, $J_S$ | 5.19 × 10⁻⁴ A/cm$^2$ |
| Ratio $J_S/J_D$ | 11.6 |
| Fano factor of the SILC, $\bar F$ | 0.750 |
| Fano factor of the total current, $F_{\mathrm{tot}}$ | 0.770 |
| Noise density of the SILC, $S$ | 1.25 × 10⁻³⁰ A$^2$/Hz |